# What a rising field-effect mobility says about scattering in SiC channels

**The argument under review.** Suppose a manuscript reports an n-channel 4H-SiC MOSFET whose field-effect mobility rises from 15.4 to 25.0 cm²/Vs between 300 and 450 K, at fixed gate voltage and small drain bias. It concludes that carriers scatter less at the higher temperature, and reads the slope of an Arrhenius plot, about 37 meV, as a barrier to electron motion. The question is whether these data support that conclusion.

The quantity reported is

$$
\mu_{FE}=\frac{L}{W C_{ox}V_D}\,\frac{dI}{dV_G},
$$

with channel length $L$, width $W$, oxide capacitance per area $C_{ox}$, drain bias $V_D$ and gate voltage $V_G$. It is close to the drift mobility if nearly all of the charge $C_{ox}\,dV_G$ goes into free electrons and their mobility does not depend on gate voltage. In a channel with interface traps the first premise has to be examined. I do so with a model in which the drift mobility $\mu$ is held constant by construction, so that nothing it shows can come from scattering.

## The charge balance

Let $n_s$ be the density of free electrons per area and $n_t$ that of trapped ones. Trapped electrons carry no current, so at small drain bias

$$
I=\frac{W}{L}\,q\,\mu\,n_s V_D ,\qquad q>0 .
$$

Measure energy $E$ from the lowest subband edge of the channel, and let $u$ be the Fermi level on that scale. The free states have a constant density $g$ for $E>0$. The traps have density $D(E)$ for $E<0$; they are neutral when empty and negative when filled. Both are in equilibrium with the Fermi function $f=1/[1+e^{(E-u)/kT}]$:

$$
n_s=\int_0^\infty g f\,dE=g\,kT\ln\!\left(1+e^{u/kT}\right),\qquad
n_t=\int_{-\infty}^0 D f\,dE .
$$

The gate voltage enters through the oxide drop $V_{ox}$. Take the channel Fermi level as zero. The surface band bottom lies at $-u-E_0$, where $E_0$ is the height of the subband edge above it, so the vacuum level at the semiconductor side is $-u-E_0+\chi$, with electron affinity $\chi$. At the metal side it is $-qV_G+\Phi_M$, with work function $\Phi_M$. Their difference is $qV_{ox}$:

$$
V_{ox}=V_G-\frac{\Phi_M-\chi+E_0}{q}-\frac{u}{q}.
$$

Gauss's law gives $C_{ox}V_{ox}=q(n_s+n_t+n_{dep})-Q_f$, with depletion density $n_{dep}$ and fixed interface charge $Q_f$ per area. I treat $E_0$, $n_{dep}$ and the other offsets as constants and collect them in a referred gate voltage $V$, which differs from $V_G$ by a constant. With $c=C_{ox}/q$, and $u$ in eV read as volts,

$$
n_s+n_t=c\,(V-u). \tag{1}
$$

## What the gate slope measures

Define the responses $s=\partial n_s/\partial u$ and $t=\partial n_t/\partial u$ at fixed temperature. Differentiating (1) with respect to $V$ gives

$$
(s+t)\frac{du}{dV}=c-c\frac{du}{dV}
\quad\Rightarrow\quad \frac{du}{dV}=\frac{c}{s+t+c}.
$$

Since $dn_s/dV=s\,du/dV$, and the definition of $\mu_{FE}$ with constant $\mu$ reads $\mu_{FE}=(\mu/c)\,dn_s/dV$,

$$
\frac{\mu_{FE}}{\mu}=\frac{s}{s+t+c}. \tag{2}
$$

The ratio is the free charge gained, divided by $C_{ox}\,dV$. Traps take the fraction $t/(s+t+c)$; the remaining fraction $c/(s+t+c)$ is not induced at all, because that part of the voltage step raises $u$ instead of the oxide drop. The ratio depends on temperature through $s$ and $t$, whatever scattering does. This form assumes that the traps follow the gate sweep. If they cannot, $n_t$ is constant during the sweep and $t$ drops out.

## Heating raises the current for any traps below the edge

The current at fixed $V$ and the slope $\mu_{FE}$ must be kept apart. Take the current first. With the thermal window $w=\partial f/\partial u=f(1-f)/kT$, differentiating $f$ at fixed $u$ gives

$$
\left(\frac{\partial f}{\partial T}\right)_u=f(1-f)\frac{E-u}{kT^2}=w\,\frac{E-u}{T}.
$$

Write $\langle\cdot\rangle_s$ and $\langle\cdot\rangle_t$ for averages over free states and traps, weighted by density of states times $w$. Since $s=\int g w\,dE$ and $t=\int D w\,dE$,

$$
\left(\frac{\partial n_s}{\partial T}\right)_u=\frac{s}{T}\langle E-u\rangle_s,\qquad
\left(\frac{\partial n_t}{\partial T}\right)_u=\frac{t}{T}\langle E-u\rangle_t .
$$

At fixed $V$ the Fermi level moves so that (1) still holds:

$$
(s+t+c)\frac{du}{dT}=-\frac{s}{T}\langle E-u\rangle_s-\frac{t}{T}\langle E-u\rangle_t .
$$

The total change of $n_s$ is its change at fixed $u$ plus $s\,du/dT$. Over the common denominator, the terms in $s^2\langle E-u\rangle_s$ cancel, leaving

$$
\left(\frac{\partial n_s}{\partial T}\right)_V=
\frac{s}{T(s+t+c)}\Big[t\big(\langle E\rangle_s-\langle E\rangle_t\big)+c\,\langle E-u\rangle_s\Big]. \tag{3}
$$

The first term is not negative, because free states lie at $E>0$ and traps at $E<0$. For the second, $w$ is symmetric about $E=u$. If $u\le0$, all free states lie above $u$ and the mean is positive. If $u>0$, contributions from $0<E<2u$ cancel in pairs and those from $E>2u$ remain, again positive. Hence, within this model, the current at fixed gate voltage rises on heating for every trap distribution below the edge, at constant $\mu$. A rising current is no evidence about scattering here.

## When the slope rises too

The positive sign of (3) does not settle the sign of $d\mu_{FE}/dT$, which is set by how (3) varies with gate voltage. This depends on trap filling, and two limits show both signs.

**Few free electrons.** Take an exponential tail $D=D_0e^{E/E_t}$ with $N_t=D_0E_t$ traps in all, and let $x=kT/E_t<1$. Extending the trap integral to all energies and substituting $y=(E-u)/kT$,

$$
n_t\simeq D_0kT\,e^{u/E_t}\!\int_{-\infty}^{\infty}\!\frac{e^{xy}}{1+e^y}\,dy
=N_tB\,e^{u/E_t},\qquad B=\frac{\pi x}{\sin\pi x},
$$

because $z=e^y$ turns the integral into $\int_0^\infty z^{x-1}/(1+z)\,dz=\pi/\sin\pi x$. For $u$ well below the edge, the extension adds about $(D_0/g)\,n_s/(1-x)$, which is small if $n_s\ll n_t$ and $D_0$ does not far exceed $g$.

Let the gate impose a fixed induced density $N\simeq n_t$, with $s$ and $c$ both small beside $t$. Then $e^{u/E_t}=N/(N_tB)$, $s\simeq n_s/kT\simeq g\,e^{u/kT}$ and $t\simeq N/E_t$, so

$$
\frac{\mu_{FE}}{\mu}\simeq\frac{s}{t}=\frac{gE_t}{N}\left(\frac{N}{N_tB}\right)^{E_t/kT}. \tag{4}
$$

This resembles an activated mobility. Its local activation energy is $E_a=kT^2\,d\ln\mu_{FE}/dT$. The logarithm of (4) contains $-(E_t/kT)\ln(N_tB/N)$, and $d\ln B/d\ln T=1-\pi x\cot\pi x$, so

$$
E_a=E_t\left[\ln\frac{N_tB}{N}-1+\pi x\cot\pi x\right]. \tag{5}
$$

In this limit $\mu_{FE}$ rises when $E_a>0$. The energy comes from trap statistics; no barrier to motion exists in the model.

**Strong filling.** Let $T\to0$ with $V>N_t/c$. All traps are then full and $u>0$, so $s=g$, $t=0$ and $\mu_{FE}/\mu=g/(g+c)$. At any finite temperature $s<g$ and $t>0$, so the ratio is smaller: heating from absolute zero lowers $\mu_{FE}$ while (3) still makes the current rise. For $0<V<N_t/c$ the Fermi level at $T\to0$ lies among the traps, $s$ vanishes, and heating must at first raise $\mu_{FE}$ from zero.

## The manuscript's numbers at constant mobility

Take rough, illustrative parameters for a channel with many interface traps: a 50 nm oxide, $c=4.31\times10^{11}$ cm⁻²V⁻¹, $D_0=1.5\times10^{14}$ cm⁻²eV⁻¹ and $E_t=0.08$ eV, hence $N_t=1.2\times10^{13}$ cm⁻². For a channel on the (0001) face, three valleys with in-plane masses 0.58 and 0.31 $m_e$ give $g=3\sqrt{0.58\times0.31}\,m_e/\pi\hbar^2=5.31\times10^{14}$ cm⁻²eV⁻¹, spin included. Set $\mu=60$ cm²/Vs, $V=12$ V, $V_D=0.1$ V and $W=L$. Solving (1) gives:

| $T$ (K) | $u$ (eV) | $n_s$ (10¹² cm⁻²) | $n_t$ (10¹² cm⁻²) | $\mu_{FE}$ (cm²/Vs) |
|---|---|---|---|---|
| 300 | −0.086 | 0.493 | 4.72 | 15.4 |
| 450 | −0.109 | 1.203 | 4.02 | 25.0 |

In units of 10¹³ cm⁻²eV⁻¹, the responses at 300 K are $s=1.875$ and $t=5.366$, with $c=0.043$, so (2) gives

$$
\mu_{FE}=60\times\frac{1.875}{1.875+5.366+0.043}=15.4\ \text{cm}^2/\text{Vs}.
$$

At 450 K, $s$ has grown to 3.013 and $t$ has fallen to 4.171, which gives 25.0 cm²/Vs. The manuscript's rise is reproduced without any change in scattering. So is its activation energy:

$$
\frac{\ln 1.620}{1/0.02585-1/0.03878}\ \text{eV}=37\ \text{meV}.
$$

The current rises by a factor 2.44, from 0.47 to 1.16 µA. The source of the added electrons follows from (1) at fixed $V$: $\Delta n_s=-\Delta n_t-c\,\Delta u$. Here $7.09\times10^{11}=6.99\times10^{11}+0.10\times10^{11}$ cm⁻², so nearly all come from traps. The traps lose only 15 % of their charge, but the free density was small enough for this to more than double it.

Two controls confirm the cause. If the trapped charge is frozen at its 300 K value while the channel is heated to 450 K, the current rises by only 5 %. If the traps are removed, $\mu_{FE}$ is 59.8 cm²/Vs at both temperatures.

The drift mobility may even fall. If it varies as $T^{-p}$ and does not depend on gate voltage, $\mu_{FE}$ at 450 K still exceeds its 300 K value as long as $p<\ln1.620/\ln1.5=1.19$. The sign of the temperature trend therefore does not fix the sign of the change in scattering.

The example lies outside the range of (4), since $s/t$ is already 0.35 at 300 K. With $N=5\times10^{11}$ cm⁻² imposed at 300 K, where few electrons are free, (5) gives 239 meV, and the full charge balance gives 238 meV when $c$ is made negligible so that $N$ stays fixed; with the 50 nm oxide at fixed $V=0.89$ V it gives 240 meV. The same traps thus yield very different "barriers" at different gate charge.

At high gate voltage the trend reverses; the voltages given here are those of the single-subband model. The low-temperature boundary is $N_t/c=27.8$ V; for the interval 300 to 450 K the two values of $\mu_{FE}$ coincide at $V=34.1$ V, where the current still rises by 24 %. With the subband ladder described below, the crossing falls just under 30 V. The oxide field at 34.1 V, taking $Q_f=0$, is 7.1 MV/cm, too close to breakdown (roughly 10 MV/cm) for normal operation. At $V=12$ V it is 2.7 MV/cm, and the estimated cold tunnelling current is negligible.

## How far the model can be trusted for a real channel

The parameters illustrate a 4H-SiC channel with many interface traps and are not fitted to a measured device; nitrided oxides have fewer traps and a weaker effect is to be expected. The body doping used for the depletion charge, 10¹⁶ cm⁻³, is low for a power MOSFET, where a higher surface field would change the subbands. Real interfaces can also have traps above the band edge, which the model leaves out and the sign argument for (3) does not cover.

The single subband is a rough approximation: the first spacing, 41 meV at the field of the depletion charge alone, is comparable with $kT$. A ladder of triangular-well subbands with field-dependent energies, all with the same $\mu$, changes $\mu_{FE}$ to 9.3 and 13.9 cm²/Vs at the two temperatures, a ratio of 1.50 instead of 1.62. Giving each filled trap two spin states instead yields 9.9 and 18.3 cm²/Vs, a ratio of 1.85. A self-consistent well in place of the triangular one lowers the ladder values to about 8 and 12 cm²/Vs, and to about 6 and 10 cm²/Vs with the trap spin states included. The absolute values are thus uncertain by a factor of two to three, while the rise survives these changes. The temperature shift of the offsets, about 0.09 V from the depletion charge and the band gap together if the whole gap change is assigned to the conduction edge, alters the hot current by 1.3 % at this doping, and by about twice that at 2×10¹⁷ cm⁻³.

A fair objection is that released electrons leave fewer charged scatterers behind. This does happen in a real channel, and constant $\mu$ leaves it out. If $\mu\propto1/n_t$, the drift mobility rises by a factor 1.17 on heating. The ratio of $\mu_{FE}$ nevertheless becomes 1.59, slightly below 1.62. The reason is that $\mu$ now also depends on gate voltage:

$$
\mu_{FE}=\frac{\mu}{c}\frac{dn_s}{dV}+\frac{n_s}{c}\frac{d\mu}{dV},\qquad
\frac{1}{\mu}\frac{d\mu}{dV}=-\frac{1}{n_t}\frac{dn_t}{dV}.
$$

The second term is negative. Since $dn_t/dn_s=t/s$, its size relative to the first is $(n_s/n_t)(t/s)$, which grows from 0.30 to 0.41 on heating. In this example, at 12 V and with $\mu\propto1/n_t$, even a true weakening of scattering does not show up as an extra rise in $\mu_{FE}$. This is not a general rule: at higher gate voltage, or if only part of the scattering comes from the traps, it can add to the rise. The form $1/n_t$ also ignores screening of the trapped charge by free electrons; with $\mu\propto n_s^{1/2}/n_t$, for instance, the ratio is about 2.7.

Bias instability adds a separate error. If slow oxide traps capture 10¹¹ electrons per cm² evenly during an upward 12 V sweep, the gate voltage is offset by 0.23 V at its end, and the apparent slope at 300 K is lower by about 5 % at the same gate voltage, where fewer electrons are now free; compared at the same free density, it is lower by about 2 %. A shift completed before the sweep moves the whole curve along the voltage axis instead.

## What the manuscript would need

The conclusion about scattering should be withdrawn or supported by a separate measurement of $n_s$. A Hall measurement on the gated channel provides one: the Hall coefficient has magnitude $r_H/(qn_s)$, with Hall factor $r_H$, and the sheet conductivity is $qn_s\mu$. Their product is $r_H\mu$, from which the trap share has cancelled. In the present model it stays flat if $r_H$ does, while $\mu_{FE}$ rises by 62 %. A temperature-dependent $r_H$ would have to be considered before a trend in this product is assigned to $\mu$.

Faster gate pulses are a less practical test for these traps. If they could not follow the gate, $\mu_{FE}$ at 300 K would be 58.7 cm²/Vs, close to $\mu$. But for a rough capture cross-section of 10⁻¹⁶ cm², a trap at the Fermi level emits its electron in less than 1 ns. The free density settles faster still, because many empty traps capture electrons at once, so the pulse edge would have to be far shorter than 1 ns. These times scale inversely with the cross-section, which is poorly known: for 10⁻²⁰ cm² the emission time would be several microseconds, and traps that slow could be outrun by a pulse.

None of this shows that scattering is unchanged in the manuscript's device. It shows that a rise of $\mu_{FE}$ with temperature is compatible with drift mobility that rises, stays constant or falls. The numerical output lists the intermediate temperatures, and the program contains the remaining inputs.

## Computed results

```
Oxide thickness 50 nm; c = C_ox/q = 4.311e+11 1/cm2/V
Relative permittivities: oxide 3.9, SiC 9.7
Valleys 3; masses in plane 0.58, 0.31, normal 0.33 m_e
Free density of states g = 5.314e+14 1/cm2/eV
Trap density at edge 1.50e+14 1/cm2/eV; tail energy 0.080 eV
Total tail traps N_t = 1.20e+13 1/cm2
Drift mobility 60 cm2/Vs; V = 12 V; V_D = 0.1 V
Channel width 100 um, length 100 um
T (K), u (eV), free (1/cm2), trapped (1/cm2), I (uA), mu_FE (cm2/Vs):
  300  -0.0855  4.934e+11  4.716e+12  0.4743  15.44
  350  -0.0927  7.253e+11  4.487e+12  0.6972  19.22
  400  -0.1005  9.649e+11  4.251e+12  0.9276  22.37
  450  -0.1090  1.203e+12  4.017e+12  1.1562  25.01
300 K: kT = 0.02585 eV; s = 1.875e+13, t = 5.366e+13 1/cm2/eV
450 K: kT = 0.03878 eV; s = 3.013e+13, t = 4.171e+13 1/cm2/eV
Ratios 450 K/300 K: mu_FE 1.620, current 2.438
Free electrons gained 7.093e+11 1/cm2
Electrons released by traps 6.992e+11 1/cm2
Gain from oxide charge term 1.013e+10 1/cm2
Current ratio on heating, trapped charge frozen: 1.050
mu_FE at 300 K if traps cannot follow gate: 58.65 cm2/Vs
mu_FE without traps, 300 and 450 K: 59.85, 59.78 cm2/Vs
Apparent activation energy, example 300-450 K: 37.4 meV
Limiting exponent p for drift mobility T^-p: 1.190
Crossover gate voltage 34.08 V
Current ratio 450 K/300 K at crossover 1.238
Oxide field at crossover, 300 K: 7.08 MV/cm
Limit test: N = 5.0e+11 1/cm2, T = 300 K, B = 1.1949
  mu_FE/mu: full 2.6191e-03, formula 2.6246e-03
  activation energy: full 238.31, formula 238.91 meV
Acceptors 1.0e+16 1/cm3; depletion charge 5.616e+11 1/cm2
Depletion and gap shift 0.089 V; hot current change 1.33 %
First subband spacing at depletion field 40.8 meV
mu_FE with subband ladder, 300 and 450 K: 9.27, 13.92 cm2/Vs
mu_FE with trap spin factor 2, 300 and 450 K: 9.90, 18.30 cm2/Vs
If mobility ~ 1/trapped charge: drift mobility ratio 1.174
  and mu_FE ratio 450 K/300 K 1.589
Oxide field at V = 12 V, 300 K: 2.68 MV/cm
Tunnel barrier 2.7 eV, mass 0.42 m_e; current 1.4e-25 A/cm2
Capture area 1e-16 cm2, thermal speed 2e+07 cm/s
Emission time at Fermi level, 300 K: 0.75 ns
Slow charge 1e+11 1/cm2 shifts gate by 0.232 V
  equal to 1.93 % of a 12 V sweep
```
